\section*{Virial partition of the correlation energy}

\subsection*{Premises}

Consider $N$ nonrelativistic electrons in the field of clamped point nuclei. Hartree atomic units are used, with energies in $E_\mathrm{h}$ and lengths in bohr. The Hamiltonian is $\hat H=\hat T+\hat V$ with $\hat V=\hat V_{ne}+\hat V_{ee}+V_{nn}$, where
\begin{equation}\label{eq:ham}
\hat T=-\frac12\sum_i\nabla_i^2,\qquad
\hat V_{ne}=\sum_i v(\mathbf r_i),\qquad
v(\mathbf r)=-\sum_A\frac{Z_A}{|\mathbf r-\mathbf R_A|},\qquad
\hat V_{ee}=\sum_{i<j}\frac1{r_{ij}} .
\end{equation}
An atom has one nucleus of charge $Z$ at the origin, and $V_{nn}=0$. A diatomic molecule has charges $Z_1$ and $Z_2$ at $\pm\frac12R\,\mathbf e_z$, and $V_{nn}=Z_1Z_2/R$. Expectation values carry no hat, so $E=T+V$ includes the nuclear repulsion. Spin variables are suppressed, and integrals over electrons include the spin sums.

A \emph{trial family} is a set of normalised antisymmetric wavefunctions of finite kinetic energy, the same set for every $R$ and $Z$. The \emph{dilation} of a wavefunction by a factor $\lambda>0$ is
\begin{equation}\label{eq:dil}
\Psi_\lambda(\mathbf r_1,\dots,\mathbf r_N)=\lambda^{3N/2}\,\Psi(\lambda\mathbf r_1,\dots,\lambda\mathbf r_N),
\end{equation}
so that $\lambda>1$ contracts the electron cloud. The derivation uses two premises about a family.
\begin{itemize}
\item[(A)] With each $\Psi$, the family contains $\Psi_\lambda$ for every $\lambda>0$.
\item[(B)] The energy attains a minimum in the family. This minimum is a differentiable function of $R$ for a molecule, and of $Z$, treated as continuous at fixed $N$, for an atom.
\end{itemize}

Two families define correlation, and we assume (B) for both. The first contains all admissible wavefunctions; by the variational principle its minimiser is the ground state of $\hat H$, called the exact state. The second contains all single Slater determinants, with no restriction to a basis set; its minimiser is the Hartree--Fock (HF) limit. For any quantity $X$ define
\begin{equation}\label{eq:corr}
X_\mathrm{corr}=X_\mathrm{exact}-X_\mathrm{HF},
\end{equation}
with both terms taken for the same nuclei at the same positions. The second family lies inside the first, so $E_\mathrm{corr}\le0$.

\subsection*{Step 1: dilate the wavefunction}

\begin{quote}
\textbf{Predict.} All lengths in a state are halved, including the distance between the nuclei. By what factors do $T$ and $V$ change?
\end{quote}

Substitute $\mathbf x_i=\lambda\mathbf r_i$ in each integral. The volume element supplies $\lambda^{-3N}$, which cancels the squared prefactor of Eq.~\eqref{eq:dil} and preserves the norm. In $T=\frac12\sum_i\int|\nabla_i\Psi|^2$ each of the two gradients supplies a factor $\lambda$. The Coulomb terms become
\begin{equation}
\frac1{r_{ij}}=\frac{\lambda}{x_{ij}},\qquad
\frac1{|\mathbf r_i-\mathbf R_A/\lambda|}=\frac{\lambda}{|\mathbf x_i-\mathbf R_A|},\qquad
\frac{Z_1Z_2}{R/\lambda}=\lambda\,\frac{Z_1Z_2}{R}.
\end{equation}
If the nuclei are moved from separation $R$ to $R/\lambda$ along with the electrons, therefore,
\begin{equation}\label{eq:scale}
T[\Psi_\lambda]=\lambda^2\,T[\Psi],\qquad
V[\Psi_\lambda;R/\lambda]=\lambda\,V[\Psi;R].
\end{equation}
Halving all lengths multiplies $T$ by 4 and $V$ by 2. For an atom the nucleus stays at the origin and the argument $R$ is absent.

\subsection*{Step 2: check premise (A)}

\begin{quote}
\textbf{Predict.} Is a dilated determinant still a determinant?
\end{quote}

It is. Dilation replaces each orbital $\phi(\mathbf r)$ by $\lambda^{3/2}\phi(\lambda\mathbf r)$, and the substitution of Step 1 shows that the new orbitals are orthonormal. The determinants thus satisfy (A). So do the closed-shell determinants, because two equal spatial orbitals remain equal. The family of all admissible wavefunctions satisfies (A) because dilation preserves norm, antisymmetry and the finiteness of $T$.

\subsection*{Step 3: obtain the virial theorem}

Let $\Psi$ minimise the energy in a family that satisfies (A) and (B). Write $T$ and $V$ for its expectation values at separation $R$, and $E(R)$ for the minimum energy.

\begin{quote}
\textbf{Predict.} Use $\Psi_\lambda$ as a trial function at separation $R/\lambda$. What inequality results, and for which $\lambda$ must it become an equality?
\end{quote}

By (A) the trial function belongs to the family, so its energy cannot lie below $E(R/\lambda)$. With Eq.~\eqref{eq:scale},
\begin{equation}
g(\lambda)\equiv\lambda^2T+\lambda V-E(R/\lambda)\ge0,\qquad g(1)=0 .
\end{equation}
The function $g$ has a minimum at $\lambda=1$ and is differentiable by (B), so $g'(1)=0$. The chain rule gives $dE(R/\lambda)/d\lambda=-R\,dE/dR$ at $\lambda=1$, and hence
\begin{equation}\label{eq:virial}
2T+V+R\,\frac{dE}{dR}=0 .
\end{equation}
For an atom the minimum energy subtracted in $g$ is independent of $\lambda$, and the same argument gives $2T+V=0$. Combining Eq.~\eqref{eq:virial} with $E=T+V$ yields
\begin{equation}\label{eq:TV}
T=-E-R\,\frac{dE}{dR},\qquad V=2E+R\,\frac{dE}{dR},
\end{equation}
without the derivative terms for an atom. The proof did not require $\Psi$ to be an eigenfunction of $\hat H$. By Step 2 it applies to the HF limit as well as to the exact state.

\subsection*{Step 4: subtract}

\begin{quote}
\textbf{Predict.} Correlation lowers the total energy of an atom. Does it lower or raise the kinetic energy?
\end{quote}

Equation~\eqref{eq:TV} is linear in $E$ and has the same coefficients for both states, so it carries over to their difference. For an atom,
\begin{equation}\label{eq:atom}
\boxed{T_\mathrm{corr}=-E_\mathrm{corr},\qquad V_\mathrm{corr}=2E_\mathrm{corr}.}
\end{equation}
Since $E_\mathrm{corr}\le0$, the kinetic energy rises by $|E_\mathrm{corr}|$ while the potential energy falls by twice that amount. For a diatomic molecule,
\begin{equation}\label{eq:mol}
\boxed{T_\mathrm{corr}=-E_\mathrm{corr}-R\,\frac{dE_\mathrm{corr}}{dR},\qquad
V_\mathrm{corr}=2E_\mathrm{corr}+R\,\frac{dE_\mathrm{corr}}{dR}.}
\end{equation}

\begin{quote}
\textbf{Predict.} Does Eq.~\eqref{eq:mol} reduce to the atomic rule at the minimum $R_e$ of the exact potential curve?
\end{quote}

At $R_e$ the exact slope vanishes, which leaves $dE_\mathrm{corr}/dR=-dE_\mathrm{HF}/dR$. Thus
\begin{equation}
T_\mathrm{corr}(R_e)=-E_\mathrm{corr}(R_e)+R_e\left.\frac{dE_\mathrm{HF}}{dR}\right|_{R_e}.
\end{equation}
The atomic rule returns if and only if the HF curve is stationary at the same separation.

\subsection*{Step 5: introduce the Coulson--Neilson hole}

Let $u$ denote the interelectronic distance $r_{12}$. Define the distribution of pair distances, and the Coulson--Neilson hole, by
\begin{equation}
f(u)=\Big\langle\Psi\Big|\sum_{i<j}\delta(u-r_{ij})\Big|\Psi\Big\rangle,\qquad
\Delta f(u)=f_\mathrm{exact}(u)-f_\mathrm{HF}(u).
\end{equation}
In this convention $f(u)\,du$ is the mean number of pairs with separation between $u$ and $u+du$. For a function $q(u)$ with finite expectation value, integration over the delta function gives
\begin{equation}\label{eq:moment}
\int_0^\infty q(u)f(u)\,du=\Big\langle\sum_{i<j}q(r_{ij})\Big\rangle .
\end{equation}

\begin{quote}
\textbf{Predict.} What is the area under $\Delta f$? Is its $1/u$ moment $E_\mathrm{corr}$, $V_\mathrm{corr}$, or neither in general?
\end{quote}

With $q=1$, Eq.~\eqref{eq:moment} counts the $N(N-1)/2$ pairs, the same number in both states. With $q=1/u$ it gives $V_{ee}$. Subtraction yields
\begin{equation}\label{eq:hole}
\boxed{\int_0^\infty\Delta f(u)\,du=0,\qquad
\int_0^\infty\frac{\Delta f(u)}{u}\,du=V_{ee,\mathrm{corr}}.}
\end{equation}
A deficit of pairs at some distances is therefore balanced by an excess at others. The moment is the change in electron repulsion, which is one of two terms in $V_\mathrm{corr}$. To find the other, introduce the density $\rho(\mathbf r)=\langle\sum_i\delta(\mathbf r-\mathbf r_i)\rangle$, for which $V_{ne}=\int\rho\,v\,d^3r$. The nuclear repulsion cancels in Eq.~\eqref{eq:corr}, so with $\Delta\rho=\rho_\mathrm{exact}-\rho_\mathrm{HF}$,
\begin{equation}\label{eq:split}
V_\mathrm{corr}=\int_0^\infty\frac{\Delta f(u)}{u}\,du+\int\Delta\rho(\mathbf r)\,v(\mathbf r)\,d^3r .
\end{equation}

\subsection*{Step 6: separate the two terms for an atom}

\begin{quote}
\textbf{Predict.} Varying the length scale isolated $2T+V$. Which parameter should be varied to isolate $V_{ne}$?
\end{quote}

The nuclear charge multiplies $\hat V_{ne}$ and appears nowhere else in $\hat H$. Use the minimiser for charge $Z$, unchanged, as a trial function for charge $Z'$:
\begin{equation}
T+\frac{Z'}{Z}\,V_{ne}+V_{ee}-E(Z')\ge0 .
\end{equation}
Equality holds at $Z'=Z$, so the derivative of the left side with respect to $Z'$ vanishes there. This gives $V_{ne}=Z\,dE/dZ$ in each family. Subtracting, and using Eqs.~\eqref{eq:atom} and \eqref{eq:split}, we obtain
\begin{equation}\label{eq:Z}
V_{ne,\mathrm{corr}}=Z\,\frac{dE_\mathrm{corr}}{dZ},\qquad
\int_0^\infty\frac{\Delta f(u)}{u}\,du=2E_\mathrm{corr}-Z\,\frac{dE_\mathrm{corr}}{dZ}.
\end{equation}
The moment of the hole equals $V_\mathrm{corr}$ if and only if $dE_\mathrm{corr}/dZ=0$.

Equations~\eqref{eq:atom}, \eqref{eq:mol}, \eqref{eq:hole} and \eqref{eq:Z} rest on the Coulomb Hamiltonian and on premises (A) and (B). They therefore hold for the differences between the minimisers of any two families that satisfy these premises.

\subsection*{Numerical illustration: a model beryllium atom}

Take $N=4$ and $Z=4$. As an assumed model, let the orbitals be hydrogenic with one common scale factor $\zeta$; all numbers below belong to this model. At $\zeta=1$ each orbital is $P(r)/r$ times a real spherical harmonic, with
\begin{equation}
P_{1s}=2re^{-r},\qquad
P_{2s}=\frac{r}{\sqrt2}\Big(1-\frac r2\Big)e^{-r/2},\qquad
P_{2p}=\frac{r^2}{\sqrt{24}}\,e^{-r/2}.
\end{equation}
From normalised closed-shell determinants form two orthonormal ${}^1S$ configurations,
\begin{equation}
\Phi_s=|1s^2\,2s^2|,\qquad
\Phi_p=\frac1{\sqrt3}\sum_{\mu=x,y,z}|1s^2\,2p_\mu^2| .
\end{equation}
Family 0 consists of the dilations of $\Phi_s$ by all factors $\zeta>0$. Family 1 consists of the dilations of $\cos\theta\,\Phi_s+\sin\theta\,\Phi_p$ for all $\theta$. A further dilation replaces $\zeta$ by $\lambda\zeta$, so both satisfy (A). The differences $\Delta X=X_1-X_0$ between their minimisers are the model's counterparts of $X_\mathrm{corr}$.

At $\zeta=1$, radial integration gives a kinetic energy $1/(2n^2)$ and $\langle1/r\rangle=1/n^2$ for each orbital of principal quantum number $n$. Every determinant here has two electrons with $n=1$ and two with $n=2$. One-electron operators do not couple these determinants, because they differ in two spin orbitals. Equation~\eqref{eq:scale} then gives, for every $\theta$,
\begin{equation}\label{eq:model}
T=\tfrac54\zeta^2,\qquad V_{ne}=-\tfrac52Z\zeta,\qquad V_{ee}=w\zeta,
\end{equation}
where $w$ is the electron repulsion at $\zeta=1$.

To find $w$, use the Slater--Condon rules with Coulomb integrals $J$ and exchange integrals $K$. A determinant $|a^2b^2|$ has repulsion $J_{aa}+J_{bb}+4J_{ab}-2K_{ab}$, and its coupling to $|a^2c^2|$ is $K_{bc}$. The multipole expansion of $1/r_{12}$ reduces these to the radial integrals
\begin{equation}
\begin{aligned}
F^k(a,b)&=\iint P_a^2(r)\,P_b^2(r')\,\frac{r_<^k}{r_>^{k+1}}\,dr\,dr',\\
G^k(a,b)&=\iint P_a(r)P_b(r)\,P_a(r')P_b(r')\,\frac{r_<^k}{r_>^{k+1}}\,dr\,dr',
\end{aligned}
\end{equation}
where $r_<$ and $r_>$ are the smaller and larger of $r$ and $r'$. The angular integrations give $J=F^0$ when one orbital is of $s$ type, $K=G^0$ for two $s$ orbitals, and $K=G^1/3$ for an $s$ and a $p$ orbital. Within the $p$ shell, $J_{xx}=F^0+\frac4{25}F^2$ and $K_{xy}=\frac3{25}F^2$, and the valence pair of $\Phi_p$ has repulsion $J_{xx}+2K_{xy}$. The matrix of $\hat V_{ee}$ between the two configurations therefore has the elements
\begin{equation}
\begin{aligned}
W_{ss}&=F^0(1s,1s)+F^0(2s,2s)+4F^0(1s,2s)-2G^0(1s,2s),\\
W_{pp}&=F^0(1s,1s)+F^0(2p,2p)+\tfrac25F^2(2p,2p)+4F^0(1s,2p)-\tfrac23G^1(1s,2p),\\
W_{sp}&=G^1(2s,2p)/\sqrt3 .
\end{aligned}
\end{equation}
The radial integrals, in $E_\mathrm{h}$, are
\begin{center}
\begin{tabular}{lrlrlr}
\hline
$F^0(1s,1s)$ & $0.625000$ & $F^0(1s,2s)$ & $0.209877$ & $G^0(1s,2s)$ & $0.021948$\\
$F^0(2s,2s)$ & $0.150391$ & $F^0(1s,2p)$ & $0.242798$ & $G^1(1s,2p)$ & $0.051212$\\
$F^0(2p,2p)$ & $0.181641$ & $F^2(2p,2p)$ & $0.087891$ & $G^1(2s,2p)$ & $0.087891$\\
\hline
\end{tabular}
\end{center}
They give $W_{ss}=1.571001$, $W_{pp}=1.778849$ and $W_{sp}=0.050744$ in the same unit.

Family 0 has $w_0=W_{ss}$. In family 1, minimising over $\theta$ at any $\zeta>0$ selects the lower eigenvalue of the matrix,
\begin{equation}
w_1=\frac{W_{ss}+W_{pp}}2-\sqrt{\Big(\frac{W_{pp}-W_{ss}}2\Big)^2+W_{sp}^2}=1.559274\ E_\mathrm{h}.
\end{equation}
Its eigenvector has $\tan2\theta=-2W_{sp}/(W_{pp}-W_{ss})$, so the weight of $\Phi_p$ is $\sin^2\theta=0.0507$. The reduction in repulsion at unit scale is $\eta=w_0-w_1=0.011727\ E_\mathrm{h}$.

Setting the $\zeta$ derivative of the sum of the terms in Eq.~\eqref{eq:model} to zero gives, for $m=0,1$,
\begin{equation}
\zeta_m=Z-\tfrac25w_m,\qquad E_m=-\tfrac54\zeta_m^2 .
\end{equation}
The scales are $\zeta_0=3.37160$ and $\zeta_1=3.37629$. Both are positive and the minima are differentiable in $Z$, so (B) holds.

\begin{quote}
\textbf{Predict.} Mix in $\Phi_p$ while holding $\zeta=\zeta_0$. Does the energy change obey Eq.~\eqref{eq:atom}?
\end{quote}

It does not. By Eq.~\eqref{eq:model}, $T$ and $V_{ne}$ stay fixed while the repulsion changes by $-\eta\zeta_0=-0.039538\ E_\mathrm{h}$; a family with frozen scale violates (A). Releasing the scale contracts the atom by $\zeta_1-\zeta_0=2\eta/5$ and changes the energy by a further $-\frac54(\zeta_1-\zeta_0)^2=-\eta^2/5=-0.000028\ E_\mathrm{h}$. This contraction supplies the whole change in kinetic energy. With the mean scale $\bar\zeta=(\zeta_0+\zeta_1)/2=Z-(w_0+w_1)/5$, the differences are
\begin{equation}\label{eq:diffs}
\Delta E=-\eta\bar\zeta,\qquad
\Delta T=\eta\bar\zeta,\qquad
\Delta V_{ne}=-\eta Z,\qquad
\Delta V_{ee}=-\eta\,(2\bar\zeta-Z).
\end{equation}
They satisfy Eq.~\eqref{eq:atom}. Since $\eta$ is independent of $Z$ and $d\bar\zeta/dZ=1$, they also satisfy Eq.~\eqref{eq:Z}. Evaluating Eq.~\eqref{eq:model} at the two minima gives, in $E_\mathrm{h}$,
\begin{center}
\begin{tabular}{lrrr}
\hline
 & Family 0 & Family 1 & Difference\\
\hline
$T$ & $14.20960$ & $14.24917$ & $0.03957$\\
$V_{ne}$ & $-33.71600$ & $-33.76290$ & $-0.04691$\\
$V_{ee}$ & $5.29679$ & $5.26456$ & $-0.03222$\\
$V$ & $-28.41921$ & $-28.49834$ & $-0.07913$\\
$E$ & $-14.20960$ & $-14.24917$ & $-0.03957$\\
\hline
\end{tabular}
\end{center}

\begin{quote}
\textbf{Predict.} Which entry is the $1/u$ moment of the model's hole, and why is it less than half of $\Delta V$ in magnitude?
\end{quote}

Each state contains six pairs, so the hole $f_1-f_0$ has zero area. By Eq.~\eqref{eq:hole} its moment is $\Delta V_{ee}=-0.03222\ E_\mathrm{h}$, and Eq.~\eqref{eq:diffs} gives its share of the potential-energy change as
\begin{equation}
\frac{\Delta V_{ee}}{\Delta V}=1-\frac{Z}{2\bar\zeta}=0.407.
\end{equation}
The share is below one half because electron repulsion makes $\bar\zeta<Z$. The remaining $-0.04691\ E_\mathrm{h}$ is nuclear attraction gained in the contraction. The two terms add to $\Delta V=2\Delta E=-0.07913\ E_\mathrm{h}$, and the kinetic energy rises by $\Delta T=-\Delta E=0.03957\ E_\mathrm{h}$.